# Why the sodium nd doublets are inverted: test program

```python
"""
Result under test: the nd doublets of sodium are inverted, E(5/2) < E(3/2), since
  E(5/2) - E(3/2) = (5/2) zeta - R1 + (3/7) R3     (first order in spin-orbit)
is negative.  zeta: spin-orbit constant of nd in the nuclear + Hartree field;
Rk: Slater integral of order k between the products nd*2p and nd*u;
u: change of the 2p radial function per unit of l.s, with core self-consistency.
Two other roads, on the same radial basis and grid:
j-resolved Hartree-Fock with finite differences, and
frozen-core Dirac-Fock.  Hartree atomic units; kappa labels (l, j) as usual:
-1 s1/2, 1 p1/2, -2 p3/2, 2 d3/2, -3 d5/2.  P, Q: large and small components.
Left out: Breit interaction, correlation, nuclear size, and relaxation of the
core by nd beyond the first-order part already contained in the exchange term.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from sympy import Rational
from sympy.physics.wigner import wigner_3j
from pyscf import gto

Z = 11
alpha = constants.fine_structure
c = 1 / alpha
to_cm = constants.physical_constants["hartree-inverse meter relationship"][0] / 100
cm_to_GHz = constants.c * 100 / 1e9

# ---------- radial grid: Gauss points in each spline interval ----------
degree, points = 7, 10
edges = 0.1 * (np.exp(0.144 * np.arange(51)) - 1)
x, wx = np.polynomial.legendre.leggauss(points)
half = np.diff(edges) / 2
r = (edges[:-1, None] + half[:, None] * (x + 1)).ravel()
w = (half[:, None] * wx).ravel()

# cumulative @ f gives the integral of f from 0 to each grid point
leg = np.polynomial.legendre.legvander(x, points)
local = np.empty((points, points))
local[:, 0] = x + 1
for m in range(1, points):
    local[:, m] = (leg[:, m + 1] - leg[:, m - 1]) / (2 * m + 1)
local = local @ np.linalg.inv(leg[:, :points])
cumulative = np.zeros((r.size, r.size))
for e, h in enumerate(half):
    rows = slice(e * points, (e + 1) * points)
    cumulative[rows, :e * points] = w[:e * points]
    cumulative[rows, rows] = h * local

# multipole[k] @ f is the integral of (r<^k / r>^(k+1)) f
multipole = [cumulative * r[None, :]**k / r[:, None]**(k + 1)
             + (w[None, :] - cumulative) * r[:, None]**k / r[None, :]**(k + 1)
             for k in range(4)]

knots = np.r_[np.zeros(degree), edges, np.full(degree, edges[-1])]
spline = BSpline(knots, np.eye(len(knots) - degree - 1), degree)
values, slopes = spline(r), spline.derivative()(r)


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def l_dot_s(kappa):
    return -(kappa + 1) / 2


@lru_cache(maxsize=None)
def exchange_weight(kappa, kappa_core, k):
    """Weight of the order-k exchange integral with a closed subshell."""
    if (orbital_l(kappa) + orbital_l(kappa_core) + k) % 2:
        return 0.0
    j, jc = (Rational(2 * abs(q) - 1, 2) for q in (kappa, kappa_core))
    if k < abs(j - jc) or k > j + jc:
        return 0.0
    s = Rational(1, 2)
    return float((2 * jc + 1) * wigner_3j(j, k, jc, s, 0, -s)**2)


class Block:
    """Radial basis and one-electron matrices for one kappa."""
    def __init__(self, kappa, dirac):
        self.kappa = kappa
        big = values[:, orbital_l(kappa) + 1:-1]
        lifted = slopes[:, orbital_l(kappa) + 1:-1] + kappa * big / r[:, None]
        t = 0.5 * lifted.T @ (w[:, None] * lifted)
        if dirac:
            zero = np.zeros_like(big)
            self.P = np.hstack([big, zero])
            self.Q = np.hstack([zero, lifted / (2 * c)])
            self.kinetic = np.block([[np.zeros_like(t), t], [t, -t]])
            self.first = big.shape[1]      # skip the negative-energy states
        else:
            self.P, self.Q = big, np.zeros_like(big)
            self.kinetic, self.first = t, 0
        self.S = self.local(np.ones_like(r))
        self.nuclear = self.local(-Z / r)

    def local(self, v):
        wv = (w * v)[:, None]
        m = self.P.T @ (wv * self.P) + self.Q.T @ (wv * self.Q)
        return (m + m.T) / 2

    def orbital(self, vector, energy=0.0):
        vector = vector / np.sqrt(vector @ self.S @ vector)
        P = self.P @ vector
        sign = np.sign(np.sum(w * P * r))
        return dict(kappa=self.kappa, vector=sign * vector, energy=energy,
                    P=sign * P, Q=sign * (self.Q @ vector))


def core_density(core):
    return sum(2 * abs(o["kappa"]) * (o["P"]**2 + o["Q"]**2) for o in core)


def mean_field(block, core, exchange=True):
    f = block.local(multipole[0] @ core_density(core))
    if exchange:
        for o in core:
            pair = o["P"][:, None] * block.P + o["Q"][:, None] * block.Q
            for k in range(4):
                g = exchange_weight(block.kappa, o["kappa"], k)
                if g:
                    m = pair.T @ (w[:, None] * (multipole[k] @ pair))
                    f = f - g * (m + m.T) / 2
    return f


def solve_core(blocks, spin_orbit=None):
    """Closed-shell 1s2 2s2 2p6 self-consistent field, one radial P per j."""
    fock = {q: blocks[q].kinetic + 0.65 * blocks[q].nuclear for q in (-1, 1, -2)}
    previous = 0.0
    for cycle in range(35):
        core = []
        for q in fock:
            b = blocks[q]
            e, v = eigh(fock[q], b.S)
            for i in range(2 if q == -1 else 1):
                core.append(b.orbital(v[:, b.first + i], e[b.first + i]))
        total = sum(o["energy"] for o in core)
        change, previous = abs(total - previous), total
        for q in fock:
            b = blocks[q]
            new = b.kinetic + b.nuclear + mean_field(b, core)
            if spin_orbit is not None:
                new = new + l_dot_s(q) * b.local(spin_orbit)
            fock[q] = 0.2 * fock[q] + 0.8 * new
    assert change < 1e-7, change
    return core


def bound_states(block, hamiltonian, levels):
    """Inverse iteration and Rayleigh quotient remove rounding of eigh."""
    e, v = eigh(hamiltonian, block.S)
    found = []
    for i in levels:
        y, energy = v[:, block.first + i], e[block.first + i]
        for _ in range(2):
            y = np.linalg.solve(hamiltonian - energy * (1 + 1e-9) * block.S, block.S @ y)
            y = y / np.sqrt(y @ block.S @ y)
        found.append(block.orbital(y, y @ hamiltonian @ y))
    return found


def valence(block, core, levels, exchange=True, spin_orbit=None):
    h = block.kinetic + block.nuclear + mean_field(block, core, exchange)
    if spin_orbit is not None:
        h = h + l_dot_s(block.kappa) * block.local(spin_orbit)
    return bound_states(block, h, levels)


def doublet(blocks, core, upper, lower, levels, **options):
    high = valence(blocks[upper], core, levels, **options)
    low = valence(blocks[lower], core, levels, **options)
    return np.array([a["energy"] - b["energy"] for a, b in zip(high, low)])


def slater(k, f, g):
    return np.sum(w * f * (multipole[k] @ g))


kappas = (-1, 1, -2, 2, -3)
nonrel = {q: Block(q, False) for q in kappas}
dirac = {q: Block(q, True) for q in kappas}

# ---------- check of the Dirac solver: Sommerfeld energies ----------
def sommerfeld(charge, n, kappa):
    za = charge * alpha
    n_eff = n - abs(kappa) + np.sqrt(kappa**2 - za**2)
    root = np.sqrt(1 + (za / n_eff)**2)
    return -c**2 * (za / n_eff)**2 / (root * (1 + root))


for charge, n, up, low in ((1, 3, -3, 2), (Z, 2, -2, 1)):
    got = [bound_states(dirac[q], dirac[q].kinetic + charge / Z * dirac[q].nuclear,
                        [0])[0]["energy"] for q in (up, low)]
    want = sommerfeld(charge, n, up) - sommerfeld(charge, n, low)
    assert abs((got[0] - got[1]) / want - 1) < 1e-3, (got, want)

# ---------- nonrelativistic core, checked with a Gaussian calculation ----------
core0 = solve_core(nonrel)
p2 = core0[-1]
gauss = [[0, [0.15 * 2.4**i, 1.0]] for i in range(14)]
gauss += [[1, [0.15 * 2.4**i, 1.0]] for i in range(10)]
mol = gto.M(atom="Na 0 0 0", charge=1, basis={"Na": gauss}, verbose=0)
overlap, kin, nuc = (mol.intor(s) for s in ("int1e_ovlp", "int1e_kin", "int1e_nuc"))
eri = mol.intor("int2e")
fock = kin + 0.65 * nuc
for cycle in range(35):
    e_gauss, orb = eigh(fock, overlap)
    dens = 2 * orb[:, :5] @ orb[:, :5].T
    new = (kin + nuc + np.einsum("pqrs,rs->pq", eri, dens)
           - 0.5 * np.einsum("prqs,rs->pq", eri, dens))
    fock = 0.2 * fock + 0.8 * new
# the tolerance allows for the finite Gaussian basis
assert abs(e_gauss[2] - p2["energy"]) < 2e-3, (e_gauss[2], p2["energy"])

# without spin-orbit coupling there must be no doublet at all
levels = [0, 1, 2, 3]
assert np.max(np.abs(doublet(nonrel, core0, -3, 2, levels))) < 1e-9

# ---------- derived formula: direct term and exchange polarization ----------
xi = alpha**2 / 2 * (Z - cumulative @ core_density(core0)) / r**3
b = nonrel[-2]
e, v = eigh(b.kinetic + b.nuclear + mean_field(b, core0), b.S)
P2 = p2["P"]
u = np.zeros_like(r)
for cycle in range(40):
    source = xi * P2
    for k, weight in ((0, 1.0), (2, -0.2)):
        source = source - weight * (P2 * (multipole[k] @ (u * P2))
                                    + u * (multipole[k] @ P2**2))
    amplitude = -(v[:, 1:].T @ (b.P.T @ (w * source))) / (e[1:] - e[0])
    u_new = b.P @ (v[:, 1:] @ amplitude)
    u_change, u = np.max(np.abs(u_new - u)), u_new
assert u_change < 1e-8, u_change

nd = valence(nonrel[-3], core0, levels)
zeta = np.array([np.sum(w * xi * o["P"]**2) for o in nd])
R1 = np.array([slater(1, o["P"] * P2, o["P"] * u) for o in nd])
R3 = np.array([slater(3, o["P"] * P2, o["P"] * u) for o in nd])
direct = 2.5 * zeta
exchange = -R1 + 3 / 7 * R3
formula = direct + exchange

# direct term when nd itself is computed without core-valence exchange
nd_hartree = valence(nonrel[-3], core0, levels, exchange=False)
direct_hartree = 2.5 * np.array([np.sum(w * xi * o["P"]**2) for o in nd_hartree])

# finite differences of j-resolved self-consistent fields, scaled spin-orbit
step = 0.2
plus, minus = solve_core(nonrel, step * xi), solve_core(nonrel, -step * xi)
fd_exchange = (doublet(nonrel, plus, -3, 2, levels)
               - doublet(nonrel, minus, -3, 2, levels)) / (2 * step)
fd_total = (doublet(nonrel, plus, -3, 2, levels, spin_orbit=step * xi)
            - doublet(nonrel, minus, -3, 2, levels, spin_orbit=-step * xi)) / (2 * step)
assert np.allclose(fd_exchange, exchange, rtol=2e-3, atol=0), (fd_exchange, exchange)
assert np.allclose(fd_total, formula, rtol=5e-3, atol=0), (fd_total, formula)

# ---------- frozen-core Dirac-Fock ----------
core = solve_core(dirac)
p_half, p_three = core[2], core[3]
full = doublet(dirac, core, -3, 2, levels)
no_exchange = doublet(dirac, core, -3, 2, levels, exchange=False)
p_doublet = doublet(dirac, core, -2, 1, [1])[0]

# control: both 2p subshells get one common large component
size = dirac[1].first
mean = (p_half["vector"][:size] + 2 * p_three["vector"][:size]) / 3
common = core[:2] + [dirac[q].orbital(np.r_[mean, mean]) for q in (1, -2)]
shared = doublet(dirac, common, -3, 2, levels)

assert np.all(full < 0), full
assert np.all(no_exchange > 0), no_exchange
assert np.all(shared > 0), shared
assert p_doublet > 0, p_doublet
# the formula uses a local spin-orbit field and first order only
assert np.all(np.abs(full - formula) < 0.15 * np.abs(exchange)), (full, formula)
# both sides without core-valence exchange
assert np.all(np.abs(no_exchange / direct_hartree - 1) < 0.05), (no_exchange, direct_hartree)
# exchange changes nd inside the core and so raises the direct term
assert np.all(direct > direct_hartree), (direct, direct_hartree)

# exchange integrals of 3d with the two Dirac 2p orbitals
d3 = nd[0]["P"]
G = {(k, name): slater(k, d3 * o["P"], d3 * o["P"])
     for k in (1, 3) for name, o in (("1/2", p_half), ("3/2", p_three))}
from_G = -(G[1, "3/2"] - G[1, "1/2"]) / 3 + (G[3, "3/2"] - G[3, "1/2"]) / 7
assert abs(from_G / exchange[0] - 1) < 0.15, (from_G, exchange[0])
radius = [np.sum(w * r * (o["P"]**2 + o["Q"]**2)) for o in (p_half, p_three)]
assert radius[1] > radius[0]

# the exchange term follows the squared nd amplitude inside the core
n = np.arange(3, 7)
inner = (1 - 1 / n**2) * (1 - 4 / n**2) / n**3
scaled_exchange = exchange / inner
ratio = -exchange / direct
assert np.all(np.diff(ratio) > 0), ratio
assert np.all(np.abs(scaled_exchange / scaled_exchange[0] - 1) < 0.10), scaled_exchange
direct_drift = direct[-1] * n[-1]**3 / (direct[0] * n[0]**3)

# ---------- printed numbers ----------
print(f"nuclear charge Z = {Z}")
print(f"2p energy, Hartree-Fock, splines   = {p2['energy']:.5f} Ha")
print(f"2p energy, Hartree-Fock, Gaussians = {e_gauss[2]:.5f} Ha")
print(f"2p1/2 energy, Dirac-Fock = {p_half['energy']:.5f} Ha")
print(f"2p3/2 energy, Dirac-Fock = {p_three['energy']:.5f} Ha")
print(f"mean radius 2p1/2 = {radius[0]:.5f} bohr")
print(f"mean radius 2p3/2 = {radius[1]:.5f} bohr")
for (k, name), g in G.items():
    print(f"G{k}(3d,2p{name}) = {g * to_cm:.4f} cm^-1")
print(f"3d exchange splitting from these G = {from_G * to_cm:.4f} cm^-1")
print(f"3d zeta = {zeta[0] * to_cm:.5f} cm^-1")
print(f"3d R1 = {R1[0] * to_cm:.5f} cm^-1")
print(f"3d R3 = {R3[0] * to_cm:.5f} cm^-1")
print("E(5/2)-E(3/2) in cm^-1:")
for i, m in enumerate(n):
    print(f"{m}d direct term           = {direct[i] * to_cm:.5f}")
    print(f"{m}d exchange term         = {exchange[i] * to_cm:.5f}")
    print(f"{m}d formula, sum          = {formula[i] * to_cm:.5f}")
    print(f"{m}d Dirac-Fock            = {full[i] * to_cm:.5f}")
    print(f"{m}d -exchange/direct      = {ratio[i]:.3f} (no unit)")
print(f"n^3 * direct term, 6d over 3d      = {direct_drift:.3f} (no unit)")
print(f"3d finite-difference exchange term = {fd_exchange[0] * to_cm:.5f} cm^-1")
print(f"3d direct term, nd without exchange = {direct_hartree[0] * to_cm:.5f} cm^-1")
print(f"3d Dirac, no core-valence exchange = {no_exchange[0] * to_cm:.5f} cm^-1")
print(f"3d Dirac-Fock, common 2p radial    = {shared[0] * to_cm:.5f} cm^-1")
print(f"3d Dirac-Fock splitting = {full[0] * to_cm * cm_to_GHz:.3f} GHz")
print(f"3p E(3/2)-E(1/2), Dirac-Fock = {p_doublet * to_cm:.3f} cm^-1")
print("finished without a failed check")
```

Output:

```
nuclear charge Z = 11
2p energy, Hartree-Fock, splines   = -1.79719 Ha
2p energy, Hartree-Fock, Gaussians = -1.79721 Ha
2p1/2 energy, Dirac-Fock = -1.80142 Ha
2p3/2 energy, Dirac-Fock = -1.79401 Ha
mean radius 2p1/2 = 0.79450 bohr
mean radius 2p3/2 = 0.79672 bohr
G1(3d,2p1/2) = 31.0239 cm^-1
G1(3d,2p3/2) = 31.3550 cm^-1
G3(3d,2p1/2) = 17.0616 cm^-1
G3(3d,2p3/2) = 17.2449 cm^-1
3d exchange splitting from these G = -0.0842 cm^-1
3d zeta = 0.01675 cm^-1
3d R1 = 0.11401 cm^-1
3d R3 = 0.06313 cm^-1
E(5/2)-E(3/2) in cm^-1:
3d direct term           = 0.04186
3d exchange term         = -0.08695
3d formula, sum          = -0.04509
3d Dirac-Fock            = -0.04509
3d -exchange/direct      = 2.077 (no unit)
4d direct term           = 0.01866
4d exchange term         = -0.05015
4d formula, sum          = -0.03150
4d Dirac-Fock            = -0.03154
4d -exchange/direct      = 2.688 (no unit)
5d direct term           = 0.00980
5d exchange term         = -0.02889
5d formula, sum          = -0.01909
5d Dirac-Fock            = -0.01913
5d -exchange/direct      = 2.948 (no unit)
6d direct term           = 0.00575
6d exchange term         = -0.01773
6d formula, sum          = -0.01198
6d Dirac-Fock            = -0.01201
6d -exchange/direct      = 3.084 (no unit)
n^3 * direct term, 6d over 3d      = 1.099 (no unit)
3d finite-difference exchange term = -0.08695 cm^-1
3d direct term, nd without exchange = 0.03899 cm^-1
3d Dirac, no core-valence exchange = 0.03899 cm^-1
3d Dirac-Fock, common 2p radial    = 0.03905 cm^-1
3d Dirac-Fock splitting = -1.352 GHz
3p E(3/2)-E(1/2), Dirac-Fock = 16.226 cm^-1
finished without a failed check
```
